# Total reflection of positrons from silicon and their evanescent depth: a program that tests the result

```python
"""Total reflection of positrons by a repulsive inner potential.

Result under test: for a uniform real potential energy +V0 inside a thick
crystal, reflection is total when sin(theta) < sqrt(V0/E), and the intensity
inside decays as exp(-z/d), d = 1/(2*sqrt(2*(V0 - E*sin(theta)**2))).
E: kinetic energy; theta: glancing angle from the surface plane; z: depth.
V0 = 2*pi*<r^2>/(3*Omega) for neutral spherical atoms, Omega volume per atom,
<r^2> summed over all electrons. Hartree atomic units unless labelled.
The effect of atomic layers on the threshold is also computed.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from pyscf import gto, scf, dft

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_M = sc.physical_constants["Bohr radius"][0]
BOHR_ANG = BOHR_M * 1e10
LIGHT = 1 / sc.fine_structure
lattice = sc.physical_constants["lattice parameter of silicon"][0] / BOHR_M
omega = lattice**3 / 8
energy = 10000 / HARTREE_EV
charge = 14

# Free silicon atom and its mean inner potential in the crystal
mol = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
mf = scf.UHF(mol)
mf.conv_tol = 1e-10
mf.max_cycle = 200
atom_energy = mf.kernel()
assert mf.converged
dm_spin = mf.make_rdm1()
dm_raw = dm_spin[0] + dm_spin[1]
r2 = np.einsum("ij,ji->", mol.intor("int1e_r2"), dm_raw)
v0 = 2 * np.pi * r2 / (3 * omega)


def spherical_average(matrix):
    """Average a one-atom density matrix over all orientations."""
    loc = mol.ao_loc_nr()
    radial = []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        for c in range(mol.bas_nctr(shell)):
            radial.append((l, loc[shell] + c * (2 * l + 1)))
    result = np.zeros_like(matrix)
    for l1, i in radial:
        for l2, j in radial:
            if l1 == l2:
                m = 2 * l1 + 1
                mean = np.trace(matrix[i:i + m, j:j + m]) / m
                result[i:i + m, j:j + m] = mean * np.eye(m)
    return result


dm = spherical_average(dm_raw)

# Independent value: integrate the electrostatic potential itself
nodes, weights = np.polynomial.legendre.leggauss(120)
r_max = 20.0
x = 0.5 * (nodes + 1)
radii = r_max * x**2  # denser points near the nucleus
weights = 0.5 * weights * 2 * r_max * x
v0_direct = 0.0
v0_three_axes = 0.0
for r, w in zip(radii, weights):
    part, part_raw = 0.0, 0.0
    for axis in np.eye(3):
        with mol.with_rinv_origin(r * axis):
            rinv = mol.intor("int1e_rinv")
        part += np.einsum("ij,ji->", rinv, dm) / 3
        part_raw += np.einsum("ij,ji->", rinv, dm_raw) / 3
    shell_volume = w * 4 * np.pi * r**2 / omega
    v0_direct += shell_volume * (charge / r - part)
    v0_three_axes += shell_volume * (charge / r - part_raw)
assert v0_direct > 0
assert abs(v0_direct / v0 - 1) < 1e-3, (v0_direct, v0_three_axes, v0)


def scatter(v, h, e):
    """Numerov solution; outgoing wave behind, unit incident wave in front."""
    k = np.sqrt(2 * e)
    w = 1 + h * h * 2 * (e - v) / 12
    psi = np.zeros(len(v), complex)
    p = np.exp(1j * k * h)
    psi[-2], psi[-1] = 1, p
    for n in range(len(v) - 2, 0, -1):
        psi[n - 1] = ((12 - 10 * w[n]) * psi[n]
                      - w[n + 1] * psi[n + 1]) / w[n - 1]
    incident = (psi[1] - psi[0] / p) / (p - 1 / p)
    reflected = psi[0] - incident
    return (abs(reflected / incident)**2, 1 / abs(incident)**2,
            psi / incident)


def make_grid(thickness, h, pad=8.0):
    n_pad = int(round(pad / h))
    n_all = int(np.ceil(thickness / h)) + 2 * n_pad + 1
    return np.round(h * (np.arange(n_all) - n_pad), 9)


def layer_shape(z, thickness, width):
    if width == 0:
        return 0.5 * (np.sign(z) - np.sign(z - thickness))
    return 0.5 * (np.tanh(z / width) - np.tanh((z - thickness) / width))


def depth(theta):
    return 1 / (2 * np.sqrt(2 * (v0 - energy * np.sin(theta)**2)))


theta_c = np.arcsin(np.sqrt(v0 / energy))
step = 0.01
thick = 16.0
z = make_grid(thick, step)
smooth = layer_shape(z, thick, 0.4)
sharp = layer_shape(z, thick, 0)

# Reflection, decay and threshold from the wave equation, smooth edges
i4, i6 = np.argmin(abs(z - 4)), np.argmin(abs(z - 6))
test_angles = np.radians([0.5, 1.0, 1.5])
rates = []
for theta in test_angles:
    refl, trans, psi = scatter(v0 * smooth, step, energy * np.sin(theta)**2)
    assert abs(refl + trans - 1) < 1e-6
    assert abs(refl - 1) < 1e-6
    rate = np.log(abs(psi[i4])**2 / abs(psi[i6])**2) / (z[i6] - z[i4])
    assert abs(rate * depth(theta) - 1) < 2e-3
    rates.append(rate)
slope, offset = np.polyfit(np.sin(test_angles)**2, np.array(rates)**2, 1)
theta_c_wave = np.arcsin(np.sqrt(-offset / slope))
assert abs(theta_c_wave / theta_c - 1) < 2e-3

# Above threshold, and for electrons, reflection is not total
refl_above = scatter(v0 * smooth, step,
                     energy * np.sin(np.radians(3))**2)[0]
e_one = energy * np.sin(np.radians(1))**2
refl_electron = scatter(-v0 * smooth, step, e_one)[0]
assert refl_above < 0.5 and refl_electron < 0.9

# Intensity at a sharp surface, and loss by weak absorption
i0 = np.argmin(abs(z))
psi = scatter(v0 * sharp, step, e_one)[2]
surface_intensity = 4 * e_one / v0
assert abs(abs(psi[i0])**2 / surface_intensity - 1) < 2e-3
absorb = 0.02
refl_abs, trans_abs, _ = scatter((v0 - 1j * absorb) * sharp, step, e_one)
loss = 1 - refl_abs - trans_abs
loss_formula = (2 * absorb * surface_intensity * depth(np.radians(1))
                / np.sqrt(2 * e_one))
assert abs(loss / loss_formula - 1) < 0.05  # formula is first order


# Relativistic threshold from the energy-momentum relation
def normal_momentum_squared(theta):
    inside = (energy - v0) * (energy - v0 + 2 * LIGHT**2)
    outside = energy * (energy + 2 * LIGHT**2)
    return (inside - outside * np.cos(theta)**2) / LIGHT**2


theta_rel = brentq(normal_momentum_squared, 0.5 * theta_c, 2 * theta_c)
factor = (1 + energy / LIGHT**2) / (1 + energy / (2 * LIGHT**2))
assert abs(np.sin(theta_rel)**2 / (factor * v0 / energy) - 1) < 1e-4

# Atomic layers: Fourier components of the planar average
grids = dft.gen_grid.Grids(mol)
grids.level = 5
grids.build()
ao = dft.numint.eval_ao(mol, grids.coords)
rho_w = dft.numint.eval_rho(mol, ao, dm) * grids.weights
distance = np.linalg.norm(grids.coords, axis=1)


def atom_component(g):
    form_factor = np.sum(rho_w * np.sinc(g * distance / np.pi))
    return 4 * np.pi * (charge - form_factor) / (omega * g * g)


assert abs(atom_component(0.1) / v0 - 1) < 0.03  # finite g lowers it slightly


def harmonics(period, plane_offset, n_max):
    """Planes at +offset and -offset in each period."""
    values = [v0]
    for n in range(1, n_max + 1):
        g = 2 * np.pi * n / period
        values.append(atom_component(g) * np.cos(g * plane_offset))
    return np.array(values)


def lowest_band(u, period, k):
    n_side = (len(u) - 1) // 2
    n = np.arange(-n_side, n_side + 1)
    h = u[abs(n[:, None] - n[None, :])].copy()
    h += np.diag(0.5 * (k + 2 * np.pi * n / period)**2)
    return np.linalg.eigvalsh(h)[0]


d001 = lattice / 4
u001 = harmonics(d001, 0.0, 16)
bottom001 = lowest_band(u001, d001, 0.0)
g001 = 2 * np.pi * np.arange(1, 17) / d001
shift_second_order = np.sum(4 * u001[1:]**2 / g001**2)
assert abs((v0 - bottom001) / shift_second_order - 1) < 0.15
theta001 = np.arcsin(np.sqrt(bottom001 / energy))

d111 = lattice / np.sqrt(3)
u111 = harmonics(d111, d111 / 8, 24)
bottom111 = lowest_band(u111, d111, 0.0)
top111 = lowest_band(u111, d111, np.pi / d111)
theta111 = np.arcsin(np.sqrt(bottom111 / energy))
middle111 = 0.5 * (bottom111 + top111)
assert bottom111 < middle111 < v0

# A slab of 12 double layers must transmit inside this band, not below it
slab = 12 * d111
h111 = 0.02
z111 = make_grid(slab, h111)
v111 = np.full(len(z111), v0)
for n in range(1, len(u111)):
    v111 += 2 * u111[n] * np.cos(2 * np.pi * n * (z111 / d111 - 0.5))
v111[(z111 < 0) | (z111 > slab)] = 0
trans_band = scatter(v111, h111, middle111)[1]
trans_below = scatter(v111, h111, 0.8 * bottom111)[1]
trans_uniform = scatter(v0 * layer_shape(z111, slab, 0.4), h111,
                        middle111)[1]
assert trans_band > 1e-4
assert trans_below < 1e-6 and trans_uniform < 1e-6

print("SILICON, FREE-ATOM DENSITY (UHF/cc-pVTZ)")
print(f"atom energy: {atom_energy:.4f} hartree")
print(f"lattice parameter: {lattice:.4f} bohr")
print(f"volume per atom Omega: {omega:.3f} bohr^3")
print(f"<r^2> summed over electrons: {r2:.3f} bohr^2")
print(f"V0 from <r^2>: {v0:.5f} hartree = {v0 * HARTREE_EV:.2f} eV")
print(f"V0 by direct integration: {v0_direct:.5f} hartree")
print(f"three axes, density not averaged: {v0_three_axes:.5f} hartree")
print("THRESHOLD AT 10 keV")
print(f"E: {energy:.3f} hartree")
print(f"wave number k: {np.sqrt(2 * energy):.3f} bohr^-1")
print(f"V0/E: {v0 / energy:.6f}")
print(f"critical angle: {np.degrees(theta_c):.3f} degrees")
print(f"critical angle from wave decay: {np.degrees(theta_c_wave):.3f} degrees")
print(f"relativistic critical angle: {np.degrees(theta_rel):.3f} degrees")
print("INTENSITY DEPTH d (amplitude length is 2d)")
for degrees in (0.0, 0.5, 1.0, 1.5, 2.0):
    angle = np.radians(degrees)
    if angle < theta_c:
        print(f"theta {degrees:.1f} degrees: d = {depth(angle):.4f} bohr")
print(f"d at grazing limit: {depth(0.0) * BOHR_ANG:.4f} angstrom")
print(f"d at 1 degree: {depth(np.radians(1)) * BOHR_ANG:.4f} angstrom")
print("AT 1 DEGREE")
print(f"normal energy: {e_one:.5f} hartree")
print(f"kappa: {1 / (2 * depth(np.radians(1))):.4f} bohr^-1")
print(f"surface intensity / incident: {surface_intensity:.4f}")
print(f"absorption parameter W: {absorb:.3f} hartree")
print(f"lost fraction, wave equation: {loss:.4f}")
print(f"lost fraction, first-order formula: {loss_formula:.4f}")
print(f"test layer thickness: {thick:.1f} bohr")
print(f"electron reflectivity of test layer: {refl_electron:.4f}")
print(f"positron reflectivity of test layer, 3 degrees: {refl_above:.5f}")
print("EFFECT OF ATOMIC LAYERS")
print(f"(001) layer spacing: {d001:.4f} bohr")
print(f"(001) band bottom: {bottom001:.5f} hartree")
print(f"(001) second-order lowering: {shift_second_order:.5f} hartree")
print(f"(001) threshold angle: {np.degrees(theta001):.3f} degrees")
print(f"(111) double-layer period: {d111:.4f} bohr")
print(f"(111) lowest band: {bottom111:.5f} to {top111:.5f} hartree")
print(f"(111) threshold angle: {np.degrees(theta111):.3f} degrees")
print(f"(111) mid-band transmission, 12 periods: {trans_band:.2e}")
print(f"uniform slab, same energy and thickness: {trans_uniform:.2e}")
print("no test failed")
```

It prints:

```
SILICON, FREE-ATOM DENSITY (UHF/cc-pVTZ)
atom energy: -288.8564 hartree
lattice parameter: 10.2631 bohr
volume per atom Omega: 135.130 bohr^3
<r^2> summed over electrons: 31.929 bohr^2
V0 from <r^2>: 0.49487 hartree = 13.47 eV
V0 by direct integration: 0.49487 hartree
three axes, density not averaged: 0.49418 hartree
THRESHOLD AT 10 keV
E: 367.493 hartree
wave number k: 27.111 bohr^-1
V0/E: 0.001347
critical angle: 2.103 degrees
critical angle from wave decay: 2.103 degrees
relativistic critical angle: 2.113 degrees
INTENSITY DEPTH d (amplitude length is 2d)
theta 0.0 degrees: d = 0.5026 bohr
theta 0.5 degrees: d = 0.5174 bohr
theta 1.0 degrees: d = 0.5713 bohr
theta 1.5 degrees: d = 0.7171 bohr
theta 2.0 degrees: d = 1.6261 bohr
d at grazing limit: 0.2660 angstrom
d at 1 degree: 0.3023 angstrom
AT 1 DEGREE
normal energy: 0.11193 hartree
kappa: 0.8751 bohr^-1
surface intensity / incident: 0.9047
absorption parameter W: 0.020 hartree
lost fraction, wave equation: 0.0427
lost fraction, first-order formula: 0.0437
test layer thickness: 16.0 bohr
electron reflectivity of test layer: 0.3529
positron reflectivity of test layer, 3 degrees: 0.01050
EFFECT OF ATOMIC LAYERS
(001) layer spacing: 2.5658 bohr
(001) band bottom: 0.48799 hartree
(001) second-order lowering: 0.00704 hartree
(001) threshold angle: 2.088 degrees
(111) double-layer period: 5.9254 bohr
(111) lowest band: 0.37333 to 0.40442 hartree
(111) threshold angle: 1.827 degrees
(111) mid-band transmission, 12 periods: 1.08e-02
uniform slab, same energy and thickness: 1.16e-28
no test failed
```
